# Does the virial theorem show that potential energy drives covalent bonding?: test program

```python
# Result under test: in LCAO H2+ the interference of two 1s orbitals lowers the
# kinetic energy and raises the potential energy. Without the
# kinetic part of the interference the a+b state is not bound; orbital
# contraction afterwards restores the virial relation.
# Hartree atomic units. Symbols:
#   zeta = orbital exponent, R = proton distance, w = zeta*R, S = overlap
#   T = electronic kinetic energy, V = potential energy including 1/R, E = T + V
#   qc = quasi-classical part (average of the two orbital densities)
#   int = interference part (everything else in the normalized a+b state)
#   dT, dV, dE = changes from separated H + H+ (T = 1/2, V = -1, E = -1/2)
# Spheroidal coordinates: xi = (ra+rb)/R, eta = (ra-rb)/R.
import numpy as np
import sympy as sp
from numpy.polynomial import laguerre, legendre
from scipy.constants import value
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

HARTREE_EV = value("Hartree energy in eV")
BOHR_PM = value("Bohr radius") * 1e12
U, WU = laguerre.laggauss(40)
ETA, WETA = legendre.leggauss(40)


def lcao_terms(zeta, R):
    """Derived closed forms: T_qc, T_int, V_qc, V_int."""
    w = zeta * R
    P = 1 + w + w**2 / 3
    S = P * np.exp(-w)
    t_int = -zeta**2 * w**2 * np.exp(-w) / (3 * (1 + S))
    v_qc = -zeta + zeta * np.exp(-2 * w) * (1 + 1 / w)
    bracket = P * (1 - np.exp(-2 * w)) / w - 2
    v_int = zeta * (1 + w) * np.exp(-w) * bracket / (1 + S)
    return zeta**2 / 2, t_int, v_qc, v_int


def terms_by_quadrature(zeta, R):
    """The same four parts from the defining integrals over the orbitals."""
    w = zeta * R
    xi, eta = 1 + U[:, None] / w, ETA[None, :]
    ab = zeta**3 * np.exp(-w) / w * WU[:, None] * WETA[None, :]
    aa = ab * np.exp(-w * eta)
    volume = R**3 / 4 * (xi**2 - eta**2)
    assert abs(np.sum(aa * volume) - 1) < 1e-10
    S = np.sum(ab * volume)
    slope = R / 2 * (w / 2)**2
    t_aa = slope * np.sum(aa * ((xi**2 - 1) + (1 - eta**2)))
    t_ab = slope * np.sum(ab * ((xi**2 - 1) - (1 - eta**2)))
    v_aa = -R**2 * np.sum(aa * xi)
    v_ab = -R**2 * np.sum(ab * xi)
    return (t_aa, (t_ab - S * t_aa) / (1 + S),
            v_aa + 1 / R, (v_ab - S * v_aa) / (1 + S))


def lcao_tv(zeta, R):
    t_qc, t_int, v_qc, v_int = lcao_terms(zeta, R)
    return t_qc + t_int, v_qc + v_int


def energy(zeta, R, keep_kin=1, keep_pot=1):
    t_qc, t_int, v_qc, v_int = lcao_terms(zeta, R)
    return t_qc + keep_kin * t_int + v_qc + keep_pot * v_int


def best_zeta(R, keep_kin=1, keep_pot=1):
    return minimize_scalar(lambda z: energy(z, R, keep_kin, keep_pot),
                           bounds=(0.5, 2.0), method="bounded",
                           options={"xatol": 1e-9}).x


def best_energy(R):
    return energy(best_zeta(R), R)


def converged(R, n_xi=10, n_eta=9):
    """Ground state of H2+ by diagonalization in a spheroidal basis: E, T, V."""
    alpha = R / 2 * np.sqrt(1 + 2 / R)
    xi = 1 + U / (2 * alpha)
    F = laguerre.lagvander(U, n_xi - 1).T
    dF = 2 * alpha * (-(np.cumsum(F, axis=0) - F) - F / 2)
    coeff = np.eye(2 * n_eta)[:, ::2]
    G = legendre.legval(ETA, coeff)
    dG = legendre.legval(ETA, legendre.legder(coeff))

    def rad(f, weight):
        return (f * (WU / (2 * alpha) * weight)) @ f.T

    def ang(g, weight):
        return (g * (WETA * weight)) @ g.T

    f0, g0 = rad(F, 1.0), ang(G, 1.0)
    kin = R / 2 * (np.kron(rad(dF, xi**2 - 1), g0)
                   + np.kron(f0, ang(dG, 1 - ETA**2)))
    pot = -R**2 * np.kron(rad(F, xi), g0)
    ovl = R**3 / 4 * (np.kron(rad(F, xi**2), g0)
                      - np.kron(f0, ang(G, ETA**2)))
    _, vec = eigh(kin + pot, ovl, subset_by_index=[0, 0])
    c = vec[:, 0]
    T, V = c @ kin @ c, c @ pot @ c + 1 / R
    return T + V, T, V


# Closed forms against the defining integrals
for z in (0.8, 1.0, 1.24):
    for R in (0.7, 2.0, 3.5, 7.0):
        assert np.allclose(lcao_terms(z, R), terms_by_quadrature(z, R),
                           rtol=0, atol=1e-9)

# Signs of the interference parts, from the integrals themselves
for R in np.linspace(0.5, 12, 24):
    t_qc, t_int, v_qc, v_int = terms_by_quadrature(1.0, R)
    assert t_int < 0 and v_int > 0 and v_qc > -1

# Derivative used in the proof that potential interference is positive
x = sp.symbols("x", positive=True)
Px, Qx = 1 + x + x**2 / 3, 1 - x + x**2 / 3
slope_g = sp.diff(sp.log(Qx) - sp.log(Px) + 2 * x, x)
assert sp.simplify(slope_g - 2 * x**4 / (9 * Px * Qx)) == 0

# The a+b state: unbound without kinetic interference, bound with it at zeta=1
zz, rr = np.meshgrid(np.linspace(0.3, 2.5, 221), np.linspace(0.3, 12, 235))
assert np.min(energy(zz, rr, keep_kin=0)) > -0.5
frozen = minimize_scalar(lambda R: energy(1.0, R), bounds=(1.2, 5),
                         method="bounded", options={"xatol": 1e-9})
R_fr, E_fr = frozen.x, frozen.fun
assert E_fr < -0.5

# Uniform scaling of the frozen-orbital minimum
T_fr, V_fr = lcao_tv(1.0, R_fr)
scale = -V_fr / (2 * T_fr)
E_scaled = sum(terms_by_quadrature(scale, R_fr / scale))
assert abs(E_scaled + V_fr**2 / (4 * T_fr)) < 1e-9

# Joint optimum and virial relation
R_op = minimize_scalar(best_energy, bounds=(1.2, 4), method="bounded",
                       options={"xatol": 1e-8}).x
z_op = best_zeta(R_op)
T_op, V_op = lcao_tv(z_op, R_op)
E_op = T_op + V_op
assert abs(2 * T_op + V_op) < 1e-6
assert abs(2 * T_fr + V_fr) > 0.1
assert E_op <= E_scaled + 1e-10
h = 1e-3
for R in (1.5, 3.0, 5.0):
    T, V = lcao_tv(best_zeta(R), R)
    force_term = R * (best_energy(R + h) - best_energy(R - h)) / (2 * h)
    assert abs(2 * T + V + force_term) < 1e-5
# Scaling identity away from the optimum in zeta
z, R = 1.1, 2.7
dz = (energy(z + h, R) - energy(z - h, R)) / (2 * h)
dR = (energy(z, R + h) - energy(z, R - h)) / (2 * h)
assert abs(z * dz - 2 * lcao_tv(z, R)[0] - lcao_tv(z, R)[1] - R * dR) < 1e-5

# Which term causes the contraction at fixed R
z_qc = best_zeta(R_op, 0, 0)
z_pot = best_zeta(R_op, 0, 1)
assert abs(z_pot - 1) < 0.05 and z_op > 1.2
assert best_zeta(8.0) < 1

# Binding energy as an integral of the kinetic energy change, LCAO
area = quad(lambda R: lcao_tv(best_zeta(R), R)[0] - 0.5, R_op, 40,
            epsabs=1e-7, epsrel=1e-7, limit=100)[0]
assert abs(area - R_op * (E_op + 0.5)) < 1e-5

# Converged solution: basis convergence, virial relation, same integral
assert abs(converged(2.0)[0] - converged(2.0, 13, 11)[0]) < 1e-7
assert abs(converged(8.0)[0] - converged(8.0, 13, 11)[0]) < 1e-7
for R in (2.0, 4.0, 6.0):
    E, T, V = converged(R)
    dE = (converged(R + h)[0] - converged(R - h)[0]) / (2 * h)
    assert abs(2 * T + V + R * dE) < 1e-5 and E < best_energy(R)
R_ex = minimize_scalar(lambda R: converged(R)[0], bounds=(1.5, 3),
                       method="bounded", options={"xatol": 1e-8}).x
E_ex, T_ex, V_ex = converged(R_ex)
R_far = 8.0
nodes, weights = legendre.leggauss(20)
half = (R_far - R_ex) / 2
area_ex = half * sum(wt * (converged(R_ex + half * (1 + s))[1] - 0.5)
                     for s, wt in zip(nodes, weights))
ends_ex = R_ex * (E_ex + 0.5) - R_far * (converged(R_far)[0] + 0.5)
assert abs(area_ex - ends_ex) < 1e-5
cross = brentq(lambda R: lcao_tv(best_zeta(R), R)[0] - 0.5, 2.0, 4.0)
cross_ex = brentq(lambda R: converged(R)[1] - 0.5, 2.0, 4.0)

# Stages at the optimized LCAO distance
tq, ti, vq, vi = lcao_terms(1.0, R_op)
Tq2, Ti2, Vq2, Vi2 = lcao_terms(z_op, R_op)
T1, V1 = tq + ti, vq + vi
assert T1 < 0.5 and V1 > -1 and T_op > 0.5 and V_op < -1

print("LCAO joint optimum")
print(f"zeta = {z_op:.4f}, R = {R_op:.4f} bohr = {R_op*BOHR_PM:.1f} pm")
print(f"w = zeta*R = {z_op*R_op:.4f}")
print(f"overlap at zeta=1, this R: "
      f"{np.exp(-R_op)*(1+R_op+R_op**2/3):.4f}")
print("Stages at this R: T, V, E (hartree)")
for name, T, V in (("separated H + H+", 0.5, -1.0),
                   ("quasi-classical, zeta=1", tq, vq),
                   ("with interference, zeta=1", T1, V1),
                   ("contracted, optimum zeta", T_op, V_op)):
    print(f"  {name}: {T:.5f} {V:.5f} {T+V:.5f}")
print("Changes per stage: T, V, E (hartree)")
for name, a, b in (("quasi-classical", tq - 0.5, vq + 1),
                   ("interference", ti, vi),
                   ("contraction", T_op - T1, V_op - V1),
                   ("total", T_op - 0.5, V_op + 1)):
    print(f"  {name}: {a:+.5f} {b:+.5f} {a+b:+.5f}")
print("Reverse order, contraction first: T, V, E changes (hartree)")
for name, a, b in (("contracted quasi-classical", Tq2 - 0.5, Vq2 + 1),
                   ("interference at optimum zeta", Ti2, Vi2)):
    print(f"  {name}: {a:+.5f} {b:+.5f} {a+b:+.5f}")
print("Best zeta at this R with terms removed")
print(f"  no interference: {z_qc:.4f}")
print(f"  potential interference only: {z_pot:.4f}")
print(f"  E without kinetic interference: "
      f"{energy(z_pot, R_op, keep_kin=0):.5f} hartree")
print("Frozen orbitals, zeta=1, own minimum")
print(f"  R = {R_fr:.4f} bohr, E = {E_fr:.5f} hartree")
print(f"  T = {T_fr:.5f}, V = {V_fr:.5f}, 2T+V = {2*T_fr+V_fr:.5f} hartree")
print(f"  scale factor -V/(2T) = {scale:.4f}, new R = {R_fr/scale:.4f} bohr")
print(f"  E after uniform scaling = {E_scaled:.5f} hartree")
print("LCAO, optimized zeta: R (bohr), zeta, dT, dV, dE (hartree)")
for R in (2.0, 3.0, 4.0, 6.0, 8.0):
    z = best_zeta(R)
    T, V = lcao_tv(z, R)
    print(f"  {R:.1f} {z:.4f} {T-0.5:+.5f} {V+1:+.5f} {T+V+0.5:+.5f}")
print("Converged solution: R (bohr), dT, dV, dE (hartree)")
for R in (2.0, 3.0, 4.0, 6.0, 8.0):
    E, T, V = converged(R)
    print(f"  {R:.1f} {T-0.5:+.5f} {V+1:+.5f} {E+0.5:+.5f}")
print(f"Converged minimum: R = {R_ex:.4f} bohr, E = {E_ex:.5f} hartree")
print(f"  T = {T_ex:.5f}, V = {V_ex:.5f} hartree")
print(f"R where dT = 0: LCAO {cross:.3f}, converged {cross_ex:.3f} bohr")
print("Integral of dT over R, and its endpoint value (hartree bohr)")
print(f"  LCAO, minimum to 40 bohr: {area:.5f}, {R_op*(E_op+0.5):.5f}")
print(f"  converged, minimum to 8 bohr: {area_ex:.5f}, {ends_ex:.5f}")
print("Binding energies at each minimum (hartree, eV)")
for name, E in (("LCAO zeta=1", E_fr), ("LCAO optimum zeta", E_op),
                ("converged", E_ex)):
    print(f"  {name}: {-0.5-E:.5f}, {(-0.5-E)*HARTREE_EV:.3f}")
print("all tests passed")
```

Output:

```
LCAO joint optimum
zeta = 1.2380, R = 2.0033 bohr = 106.0 pm
w = zeta*R = 2.4801
overlap at zeta=1, this R: 0.5856
Stages at this R: T, V, E (hartree)
  separated H + H+: 0.50000 -1.00000 -0.50000
  quasi-classical, zeta=1: 0.50000 -0.97272 -0.47272
  with interference, zeta=1: 0.38619 -0.94014 -0.55395
  contracted, optimum zeta: 0.58651 -1.17301 -0.58651
Changes per stage: T, V, E (hartree)
  quasi-classical: +0.00000 +0.02728 +0.02728
  interference: -0.11381 +0.03258 -0.08123
  contraction: +0.20031 -0.23287 -0.03256
  total: +0.08651 -0.17301 -0.08651
Reverse order, contraction first: T, V, E changes (hartree)
  contracted quasi-classical: +0.26636 -0.22585 +0.04051
  interference at optimum zeta: -0.17985 +0.05284 -0.12701
Best zeta at this R with terms removed
  no interference: 1.0722
  potential interference only: 1.0062
  E without kinetic interference: -0.44017 hartree
Frozen orbitals, zeta=1, own minimum
  R = 2.4928 bohr, E = -0.56483 hartree
  T = 0.38270, V = -0.94754, 2T+V = -0.18213 hartree
  scale factor -V/(2T) = 1.2379, new R = 2.0137 bohr
  E after uniform scaling = -0.58650 hartree
LCAO, optimized zeta: R (bohr), zeta, dT, dV, dE (hartree)
  2.0 1.2387 +0.08713 -0.17363 -0.08651
  3.0 1.0949 -0.02528 -0.03917 -0.06445
  4.0 1.0283 -0.05423 +0.01689 -0.03733
  6.0 0.9951 -0.03356 +0.02448 -0.00908
  8.0 0.9969 -0.01022 +0.00848 -0.00173
Converged solution: R (bohr), dT, dV, dE (hartree)
  2.0 +0.10206 -0.20469 -0.10263
  3.0 -0.02511 -0.05245 -0.07756
  4.0 -0.06188 +0.01580 -0.04608
  6.0 -0.04132 +0.02935 -0.01197
  8.0 -0.01339 +0.01082 -0.00257
Converged minimum: R = 1.9972 bohr, E = -0.60263 hartree
  T = 0.60263, V = -1.20527 hartree
R where dT = 0: LCAO 2.654, converged 2.700 bohr
Integral of dT over R, and its endpoint value (hartree bohr)
  LCAO, minimum to 40 bohr: -0.17330, -0.17330
  converged, minimum to 8 bohr: -0.18442, -0.18442
Binding energies at each minimum (hartree, eV)
  LCAO zeta=1: 0.06483, 1.764
  LCAO optimum zeta: 0.08651, 2.354
  converged: 0.10263, 2.793
all tests passed
```
